**Diffusion photocurrent and its inverse-square-root fall with modulation frequency**

For modulated light entering a thick neutral region, the collected current is \(J_1=q\Phi_1\alpha L_\omega/(1+\alpha L_\omega)\), with \(L_\omega=\sqrt{D\tau/(1+i\omega\tau)}\). Here \(q\) is the elementary charge, \(\Phi_1\) the photon-flux amplitude, \(\alpha\) the absorption coefficient, \(D\) the diffusivity, \(\tau\) the lifetime and \(\omega\) the angular modulation frequency. The program asserts agreement of this formula, its weak-absorption limit, local slope and \(1/\sqrt2\) corner with a finite-volume solution of the continuity equation. It also asserts the single-layer response, the cancellation factor between layers, the flash response and its spectrum, and the loss of the fall just above \(1/\tau\) when absorption is strong or the region thin. For the silicon example, the diffusion current falls from 197 nA at 1 MHz to 100 nA at 4 MHz and 50 nA at 16 MHz. Depletion-layer current makes the measured fall shallower, while the RC circuit makes it steeper. A few real quantities are printed with a zero imaginary part because they were computed in complex arithmetic.

## Numerical check

```python
"""
Result under test: modulated light, weakly absorbed in a thick neutral region and
collected by diffusion, gives a current amplitude that is flat well below
omega = 1/tau and falls as omega**(-1/2) well above it.
General formula: J1 = q*Phi1*alpha*Lw/(1 + alpha*Lw), Lw = sqrt(D*tau/(1 + i*omega*tau)).
Symbols: D diffusivity, tau lifetime, L = sqrt(D*tau), alpha absorption coefficient,
Phi1 amplitude of the photon flux entering the neutral region at x = 0, time factor
exp(+i*omega*t). The junction edge x = 0 and the back contact hold zero excess density.
Tests use units with D = tau = L = 1; the device example uses cm, s, V, A.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq


def make_grid(thickness, cells=3000, stretch=8.0):
    u = np.linspace(0.0, 1.0, cells + 1)
    return thickness * np.expm1(stretch * u) / np.expm1(stretch)


def solve_density(x, D, loss, cell_source):
    """Finite-volume density at interior nodes; cell_source is per unit area."""
    h = np.diff(x)
    volume = 0.5 * (h[1:] + h[:-1])
    bands = np.zeros((3, len(volume)), dtype=complex)
    bands[0, 1:] = -D / h[1:-1]
    bands[2, :-1] = -D / h[1:-1]
    bands[1] = D / h[:-1] + D / h[1:] + loss * volume
    return solve_banded((1, 1), bands, cell_source)


def numerical_yield(omega, generation, thickness, D=1.0, tau=1.0):
    """Collected electrons per incident photon for a generation profile."""
    x = make_grid(thickness)
    h = np.diff(x)
    g = generation(x)
    source = g[1:-1] * 0.5 * (h[1:] + h[:-1])
    n = solve_density(x, D, 1 / tau + 1j * omega, source.astype(complex))
    return D * n[0] / h[0] + 0.5 * g[0] * h[0]


def beer(alpha):
    return lambda x: alpha * np.exp(-alpha * x)


def complex_length(omega, D=1.0, tau=1.0):
    return np.sqrt(D * tau / (1 + 1j * omega * tau))


def formula_yield(omega, alpha, D=1.0, tau=1.0):
    a = alpha * complex_length(omega, D, tau)
    return a / (1 + a)


def complex_quad(f, a, b):
    re = quad(lambda t: f(t).real, a, b, limit=2000)[0]
    im = quad(lambda t: f(t).imag, a, b, limit=2000)[0]
    return re + 1j * im


# General formula against the solved continuity equation
worst = 0.0
for a in (0.06, 1.0, 10.0):
    for w in (0.0, 0.3, 1.0, 10.0, 100.0, 1000.0):
        num = numerical_yield(w, beer(a), 20.0)
        worst = max(worst, abs(num / formula_yield(w, a) - 1))
assert worst < 1e-4

# Weak limit, local slope and half-power corner, all from the numerical solution
weak = 1e-3


def weak_ratio(w):
    return abs(numerical_yield(w, beer(weak), 20.0)
               / numerical_yield(0.0, beer(weak), 20.0))


def weak_slope(w):
    return np.log(weak_ratio(1.02 * w) / weak_ratio(w / 1.02)) / (2 * np.log(1.02))


for w in (0.5, 1.0, 5.0, 50.0):
    assert abs(weak_ratio(w) / (1 + w**2) ** -0.25 - 1) < 2e-3
    assert abs(weak_slope(w) + 0.5 * w**2 / (1 + w**2)) < 2e-3
corner = brentq(lambda w: weak_ratio(w) - 1 / np.sqrt(2), 1.0, 3.0)
assert abs(corner - np.sqrt(3)) < 0.01

# Response of single layers, and cancellation between layers
x = make_grid(20.0)
nodes = np.arange(10, len(x) - 1, 10)
layer_sources = np.zeros((len(x) - 2, len(nodes)), dtype=complex)
layer_sources[nodes - 1, np.arange(len(nodes))] = 1.0
depths = np.concatenate(([0.0], x[nodes]))
coherence = {}
for w in (1.0, 10.0, 100.0):
    density = solve_density(x, 1.0, 1 + 1j * w, layer_sources)
    layers = np.concatenate(([1.0], density[0] / x[1]))
    assert np.max(np.abs(layers - np.exp(-depths / complex_length(w)))) < 1e-3
    coherence[w] = (abs(trapezoid(layers, depths))
                    / trapezoid(np.abs(layers), depths))
    assert abs(coherence[w] - np.cos(0.5 * np.arctan(w))) < 3e-3
    if w == 10.0:
        pick = int(np.argmin(np.abs(depths - 0.5)))
        d = depths[pick]
        passage = complex_quad(
            lambda t: d / np.sqrt(4 * np.pi * t**3)
            * np.exp(-d**2 / (4 * t) - (1 + 1j * w) * t), 1e-5, 20.0)
        assert abs(passage - layers[pick]) < 1e-3

# Flash response: diffusion-mode sum, then its spectrum by quadrature (t = u*u)
m = np.arange(1, 4001, 2)
for t in (0.05, 0.5, 2.0):
    mode_flux = 4 / 20.0 * np.sum(np.exp(-(m * np.pi / 20.0) ** 2 * t))
    assert abs(mode_flux * np.sqrt(np.pi * t) - 1) < 1e-6
for w in (1.0, 10.0):
    spectrum = complex_quad(
        lambda u: 2 / np.sqrt(np.pi) * np.exp(-(1 + 1j * w) * u * u), 0.0, 6.0)
    num = numerical_yield(w, beer(1e-5), 20.0) / 1e-5
    assert abs(spectrum / num - 1) < 1e-3

# Conditions: strong absorption or a thin region removes the fall just above 1/tau
strong_ratio = abs(numerical_yield(10.0, beer(10.0), 20.0)
                   / numerical_yield(0.0, beer(10.0), 20.0))
thin_ratio = abs(numerical_yield(10.0, beer(weak), 0.1)
                 / numerical_yield(0.0, beer(weak), 0.1))
thin_high = [abs(numerical_yield(w, beer(weak), 0.1)) for w in (1e5, 4e5)]
strong_high = [abs(numerical_yield(w, beer(10.0), 20.0)) for w in (1e5, 4e5)]
assert weak_ratio(10.0) < 0.33 and strong_ratio > 0.85 and thin_ratio > 0.98
assert abs(thin_high[0] / thin_high[1] - 2) < 0.05
assert abs(strong_high[0] / strong_high[1] - 2) < 0.05

# Device example: rough typical values for a silicon photodiode
q, temperature = const.e, 300.0
wavelength_nm, alpha, tau = 1060.0, 10.0, 1e-6
mobility_n, mobility_p, doping = 1350.0, 450.0, 1e15
wafer, junction_side, spot_side, emitter = 0.05, 0.1, 0.05, 0.3e-4
power, potential, load = 10e-6, 3.7, 50.0
rel_permittivity, mass_ratio, v_sat, breakdown = 11.7, 0.26, 1e7, 3e5
D = mobility_n * const.k * temperature / q
L = np.sqrt(D * tau)
photon_rate = power * wavelength_nm * 1e-9 / (const.h * const.c)
permittivity = rel_permittivity * const.epsilon_0 / 100
width = np.sqrt(2 * permittivity * potential / (q * doping))
peak_field = q * doping * width / permittivity
xd = np.linspace(0, width, 2001)
assert abs(trapezoid(q * doping * (width - xd) / permittivity, xd)
           / potential - 1) < 1e-6
prompt = np.expm1(alpha * width)
prompt_direct = quad(lambda s: alpha * np.exp(alpha * s), 0, width)[0]
assert abs(prompt_direct / prompt - 1) < 1e-8

area = junction_side**2
resistivity = 1 / (q * mobility_p * doping)
bulk_resistance = resistivity * wafer / area
capacitance = permittivity * area / width
f_rc = 1 / (2 * np.pi * (load + bulk_resistance) * capacitance)
f_life = 1 / (2 * np.pi * tau)
dc_yield = formula_yield(0.0, alpha, D, tau)
f_half = brentq(lambda f: abs(formula_yield(2 * np.pi * f, alpha, D, tau))
                / dc_yield - 1 / np.sqrt(2), f_life, 5 * f_life)

print(f"wavelength {wavelength_nm:.0f} nm; absorption coefficient {alpha:.0f} /cm")
print(f"electron, hole mobility {mobility_n:.0f}, {mobility_p:.0f} cm2/Vs; T {temperature:.0f} K")
print(f"lifetime {tau*1e6:.1f} us; doping {doping:.1e} /cm3; wafer {wafer*1e4:.0f} um")
print(f"optical power amplitude entering neutral region {power*1e6:.0f} uW")
print(f"photon rate amplitude {photon_rate:.3e} /s; q times it {q*photon_rate*1e6:.3f} uA")
print(f"diffusivity {D:.2f} cm2/s; diffusion length {L*1e4:.2f} um")
print(f"alpha*L {alpha*L:.4f}; wafer thickness/L {wafer/L:.2f}")
print(f"inverse lifetime as frequency {f_life/1e3:.1f} kHz")
print(f"1/sqrt2 corner: weak limit {np.sqrt(3)*f_life/1e3:.1f} kHz, full {f_half/1e3:.1f} kHz")
print(f"low-frequency diffusion current {q*photon_rate*dc_yield*1e9:.1f} nA")
print(f"weak-limit low-frequency current {q*photon_rate*alpha*L*1e9:.1f} nA")
frequencies = (f_life, 1e6, 4e6, 16e6)
diffusion, total, wafer_error = [], [], 0.0
for f in frequencies:
    w = 2 * np.pi * f
    y = formula_yield(w, alpha, D, tau)
    num = numerical_yield(w, beer(alpha), wafer, D, tau)
    wafer_error = max(wafer_error, abs(num / y - 1))
    diffusion.append(abs(y))
    total.append(abs(y + prompt))
    depth = complex_length(w, D, tau)
    layer = abs(np.exp(-20e-4 / depth))
    print(f"f {f/1e6:.3f} MHz: omega*tau {w*tau:.2f}, |Lw| {abs(depth)*1e4:.2f} um,"
          f" current {q*photon_rate*abs(y)*1e9:.1f} nA")
    print(f"   phase {np.degrees(np.angle(y)):.1f} deg; layer at 20 um delivers {layer:.4f};"
          f" with depletion {q*photon_rate*total[-1]*1e9:.1f} nA")
    print(f"   depletion raises amplitude {100*(total[-1]/diffusion[-1]-1):.1f} %;"
          f" RC factor {1/np.sqrt(1+(f/f_rc)**2):.3f}")
assert wafer_error < 2e-3
slopes = [np.log(s[i + 1] / s[i]) / np.log(4) for s in (diffusion, total) for i in (1, 2)]
assert all(abs(s + 0.5) < 0.03 for s in slopes[:2])
print(f"diffusion-current exponent: 1-4 MHz {slopes[0]:.3f}, 4-16 MHz {slopes[1]:.3f}")
print(f"exponent with depletion: 1-4 MHz {slopes[2]:.3f}, 4-16 MHz {slopes[3]:.3f}")
for w in coherence:
    print(f"vector sum/magnitude sum of layers at omega*tau {w:.0f}: {coherence[w]:.3f}")
print(f"amplitude at omega*tau 10 over low-frequency value: weak, thick {weak_ratio(10.0):.3f}")
print(f"   strong (alpha*L 10) {strong_ratio:.3f}; thin (thickness L/10) {thin_ratio:.3f}")

# Sizes of neglected effects
dc_wafer = numerical_yield(0.0, beer(alpha), wafer, D, tau).real
w4 = 2 * np.pi * 4e6


def mirrored(s):
    return alpha * (np.exp(-alpha * s) + np.exp(-alpha * (2 * wafer - s)))


mirror_dc = numerical_yield(0.0, mirrored, wafer, D, tau).real
mirror_4 = abs(numerical_yield(w4, mirrored, wafer, D, tau))
plain_4 = abs(numerical_yield(w4, beer(alpha), wafer, D, tau))
shape_change = (mirror_4 / mirror_dc) / (plain_4 / dc_wafer) - 1
hot = abs(formula_yield(w4, 2 * alpha, D, tau)) / formula_yield(0.0, 2 * alpha, D, tau)
cold = abs(formula_yield(w4, alpha, D, tau)) / dc_yield
density_bound = 2 * alpha * photon_rate / spot_side**2 * tau
ohmic_field = 2 * q * photon_rate * dc_yield / spot_side**2 * resistivity
margin = 0.5 * (junction_side - spot_side)
relaxation = mobility_n * 1e-4 * mass_ratio * const.m_e / q
depth16 = abs(complex_length(2 * np.pi * 16e6, D, tau))
print(f"junction potential {potential:.1f} V; depletion width {width*1e4:.2f} um")
print(f"frequency where |Lw| equals depletion width {D/(2*np.pi*width**2)/1e6:.0f} MHz")
print(f"junction side {junction_side*10:.1f} mm; spot side {spot_side*10:.1f} mm; load {load:.0f} ohm")
print(f"bulk resistance (die as wide as junction) {bulk_resistance:.0f} ohm; capacitance {capacitance*1e12:.1f} pF;"
      f" RC corner {f_rc/1e6:.1f} MHz")
print(f"finite wafer: low-frequency change {100*(dc_wafer/dc_yield-1):.3f} %")
print(f"perfect back mirror, one return pass: level {100*(mirror_dc/dc_wafer-1):+.1f} %,"
      f" 4 MHz/dc ratio {100*shape_change:+.1f} %")
print(f"doubled absorption: 4 MHz/dc ratio {100*(hot/cold-1):+.1f} %")
print(f"emitter {emitter*1e4:.1f} um thick: at most {100*emitter/depth16:.1f} % of |Lw| at 16 MHz")
print(f"peak excess density bound {density_bound:.2e} /cm3; over doping {density_bound/doping:.1e}")
print(f"ohmic field bound {ohmic_field:.1e} V/cm; drift length/L {mobility_n*ohmic_field*tau/L:.1e}")
print(f"spot margin/L {margin/L:.2f}; sideways escape factor {np.exp(-margin/L):.3f}")
print(f"depletion transit scale {width/v_sat*1e12:.0f} ps; momentum relaxation {relaxation*1e12:.2f} ps")
print(f"peak field {peak_field/1e6:.3f} MV/cm; over rough breakdown field {peak_field/breakdown:.2f}")
print("no test failed")
```

Output:

```
wavelength 1060 nm; absorption coefficient 10 /cm
electron, hole mobility 1350, 450 cm2/Vs; T 300 K
lifetime 1.0 us; doping 1.0e+15 /cm3; wafer 500 um
optical power amplitude entering neutral region 10 uW
photon rate amplitude 5.336e+13 /s; q times it 8.549 uA
diffusivity 34.90 cm2/s; diffusion length 59.08 um
alpha*L 0.0591; wafer thickness/L 8.46
inverse lifetime as frequency 159.2 kHz
1/sqrt2 corner: weak limit 275.7 kHz, full 292.6 kHz
low-frequency diffusion current 476.9+0.0j nA
weak-limit low-frequency current 505.1 nA
f 0.159 MHz: omega*tau 1.00, |Lw| 49.68 um, current 406.0 nA
   phase -21.5 deg; layer at 20 um delivers 0.6894; with depletion 423.5 nA
   depletion raises amplitude 4.3 %; RC factor 1.000
f 1.000 MHz: omega*tau 6.28, |Lw| 23.42 um, current 196.7 nA
   phase -39.6 deg; layer at 20 um delivers 0.5223; with depletion 211.5 nA
   depletion raises amplitude 7.5 %; RC factor 0.999
f 4.000 MHz: omega*tau 25.13, |Lw| 11.78 um, current 99.9 nA
   phase -43.4 deg; layer at 20 um delivers 0.2940; with depletion 114.2 nA
   depletion raises amplitude 14.4 %; RC factor 0.990
f 16.000 MHz: omega*tau 100.53, |Lw| 5.89 um, current 50.2 nA
   phase -44.5 deg; layer at 20 um delivers 0.0896; with depletion 64.9 nA
   depletion raises amplitude 29.3 %; RC factor 0.869
diffusion-current exponent: 1-4 MHz -0.489, 4-16 MHz -0.497
exponent with depletion: 1-4 MHz -0.445, 4-16 MHz -0.408
vector sum/magnitude sum of layers at omega*tau 1: 0.924
vector sum/magnitude sum of layers at omega*tau 10: 0.741
vector sum/magnitude sum of layers at omega*tau 100: 0.711
amplitude at omega*tau 10 over low-frequency value: weak, thick 0.316
   strong (alpha*L 10) 0.878; thin (thickness L/10) 1.000
junction potential 3.7 V; depletion width 2.19 um
frequency where |Lw| equals depletion width 116 MHz
junction side 1.0 mm; spot side 0.5 mm; load 50 ohm
bulk resistance (die as wide as junction) 69 ohm; capacitance 47.4 pF; RC corner 28.2 MHz
finite wafer: low-frequency change -0.027+0.000j %
perfect back mirror, one return pass: level +41.4 %, 4 MHz/dc ratio -2.8 %
doubled absorption: 4 MHz/dc ratio +4.7+0.0j %
emitter 0.3 um thick: at most 5.1 % of |Lw| at 16 MHz
peak excess density bound 4.27e+11 /cm3; over doping 4.3e-04
ohmic field bound 5.3e-03+0.0e+00j V/cm; drift length/L 1.2e-03+0.0e+00j
spot margin/L 4.23; sideways escape factor 0.015
depletion transit scale 22 ps; momentum relaxation 0.20 ps
peak field 0.034 MV/cm; over rough breakdown field 0.11
no test failed
```
